# Velocity operator for a nonlocal empirical pseudopotential

An electron in a conduction valley of a semiconductor channel carries current at a rate set by its velocity. If the band structure comes from an empirical pseudopotential, the electron's state is a list of plane-wave coefficients $c_{\mathbf G}$, and two velocities can be formed from it. One is the slope of the band. The other is the mean momentum $\sum_{\mathbf G}|c_{\mathbf G}|^2\hbar(\mathbf k+\mathbf G)$ divided by the free-electron mass $m$. For a local potential they agree. For a potential that acts differently on different angular momenta they generally do not, and the definition of velocity decides between them.

In atomic units ($\hbar=m=1$, so that momentum divided by mass is $\mathbf p$) let

$$H=\tfrac12 p^2+V_{\rm loc}(\mathbf r)+V_{\rm NL},\qquad (V_{\rm NL}\psi)(\mathbf r)=\int V(\mathbf r,\mathbf r')\,\psi(\mathbf r')\,d^3r'.$$

The kernel is Hermitian, $V(\mathbf r,\mathbf r')=V(\mathbf r',\mathbf r)^*$, and does not depend on energy. Spin is left aside for now. Velocity is the rate of change of mean position, and the Schrödinger equation gives $d\langle\mathbf r\rangle/dt=i\langle[H,\mathbf r]\rangle$. The operator is therefore $\mathbf v=i[H,\mathbf r]$, which has three parts. With $[p_i,r_j]=-i\delta_{ij}$, the kinetic part is

$$i\left[\tfrac12p^2,r_j\right]=\tfrac i2\sum_i\left(p_i[p_i,r_j]+[p_i,r_j]p_i\right)=\tfrac i2(-2ip_j)=p_j .$$

The local potential is a function of $\mathbf r$ and commutes with $\mathbf r$. For the nonlocal part, $V_{\rm NL}\mathbf r\psi$ carries $\mathbf r'$ inside the integral and $\mathbf rV_{\rm NL}\psi$ carries $\mathbf r$ outside it, so

$$\mathbf v=\mathbf p+i[V_{\rm NL},\mathbf r],\qquad \langle\mathbf r|i[V_{\rm NL},\mathbf r]|\mathbf r'\rangle=i(\mathbf r'-\mathbf r)V(\mathbf r,\mathbf r').\tag{1}$$

Momentum divided by mass omits the second term. That term vanishes as an operator if and only if the kernel is a function of $\mathbf r$ times $\delta(\mathbf r-\mathbf r')$, which means that the potential is local.

The continuity equation shows what the term does. The density obeys

$$\partial_t|\psi(\mathbf r)|^2=-\nabla\cdot\mathbf j_p-i\int\left[\psi^*(\mathbf r)V(\mathbf r,\mathbf r')\psi(\mathbf r')-\text{c.c.}\right]d^3r',$$

where $\mathbf j_p={\rm Im}(\psi^*\nabla\psi)$ is the momentum current. The last term transfers probability between separated points without any momentum current between them. Multiply by $\mathbf r$ and integrate. The first term gives $\langle\mathbf p\rangle$. In the complex-conjugate part of the second, exchange the names $\mathbf r$ and $\mathbf r'$ and use Hermiticity. What remains is $i\iint\psi^*(\mathbf r)(\mathbf r'-\mathbf r)V(\mathbf r,\mathbf r')\psi(\mathbf r')$, the mean of the commutator. It is the displacement per unit time due to these transfers.

For plane waves define, up to a normalising volume, $V(\mathbf K,\mathbf K')=\iint e^{-i\mathbf K\cdot\mathbf r}V(\mathbf r,\mathbf r')e^{i\mathbf K'\cdot\mathbf r'}$. Differentiation with respect to $\mathbf K$ brings down $-i\mathbf r$, and with respect to $\mathbf K'$ it brings down $i\mathbf r'$. Hence

$$\langle\mathbf K|i[V_{\rm NL},\mathbf r]|\mathbf K'\rangle=(\nabla_{\mathbf K}+\nabla_{\mathbf K'})V(\mathbf K,\mathbf K').\tag{2}$$

A local potential depends on $\mathbf K-\mathbf K'$ alone and is unchanged when both wave vectors shift together, so it gives zero here.

In a crystal, write a Bloch state as $e^{i\mathbf k\cdot\mathbf r}u_n$ and set $H(\mathbf k)=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$. Then

$$\frac{\partial H(\mathbf k)}{\partial\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}(-i\mathbf rH+iH\mathbf r)e^{i\mathbf k\cdot\mathbf r}=e^{-i\mathbf k\cdot\mathbf r}\,\mathbf v\,e^{i\mathbf k\cdot\mathbf r}.\tag{3}$$

In the plane-wave basis $\mathbf K=\mathbf k+\mathbf G$ and $\mathbf K'=\mathbf k+\mathbf G'$ both move with $\mathbf k$, which reproduces (2). The set of $\mathbf G$ must be held fixed during the differentiation.

An empirical nonlocal potential can be written as wells that act on one angular momentum $l$ at each atom, $A_lf_l(r)\hat{\mathcal P}_l$, where the operator $\hat{\mathcal P}_l$ projects onto that $l$. The word well is used for either sign; a positive $A_l$ is repulsive. Below, $P_l(\cos\theta)$ is the Legendre polynomial. Insert $e^{i\mathbf K\cdot\mathbf r}=4\pi\sum_{lm}i^lj_l(Kr)Y_{lm}(\hat{\mathbf r})Y^*_{lm}(\hat{\mathbf K})$ on both sides. The phases $(-i)^li^l$ cancel, and the addition theorem $\sum_mY_{lm}(\hat{\mathbf K})Y_{lm}^*(\hat{\mathbf K}')=\frac{2l+1}{4\pi}P_l(\cos\theta)$, with $\theta$ the angle between $\mathbf K$ and $\mathbf K'$, gives for one atom

$$4\pi(2l+1)A_lP_l(\cos\theta)F_l,\qquad F_l=\int_0^\infty r^2f_l(r)j_l(Kr)j_l(K'r)\,dr.$$

For a Gaussian well $f=e^{-r^2/R^2}$ the radial integral follows from the local Gaussian. Its Fourier transform is

$$\pi^{3/2}R^3e^{-R^2|\mathbf K-\mathbf K'|^2/4}=\pi^{3/2}R^3e^{-R^2(K^2+K'^2)/4}\,e^{z\cos\theta},\qquad z=\tfrac12KK'R^2 .$$

The same quantity is the sum of all channels with equal strength, $4\pi\sum_l(2l+1)P_lF_l$. Since $e^{z\cos\theta}=\sum_l(2l+1)i_l(z)P_l(\cos\theta)$, with $i_l$ the modified spherical Bessel function, comparing the coefficients of $P_l$ yields

$$F_l=\frac{\sqrt\pi R^3}{4}\,e^{-R^2(K^2+K'^2)/4}\,i_l(z).$$

This also gives an instructive limit. If every channel has the same well, the potential is local and the commutator vanishes. The correction therefore comes from the differences between channels.

Now keep a single $d$ well, $l=2$, of height $A$ in a diamond lattice with atoms at $\pm\boldsymbol\tau$, $\boldsymbol\tau=\frac a8(1,1,1)$. The two atomic phases add to $2\cos[(\mathbf G-\mathbf G')\cdot\boldsymbol\tau]$. Dividing by the cell volume $2\Omega_a$, where $\Omega_a=a^3/8$ is the volume per atom, leaves $S/\Omega_a$ with $S=\cos[(\mathbf G-\mathbf G')\cdot\boldsymbol\tau]$. Let $h_l=i_l(z)/z^l$, which is regular at $z=0$, and $Q=z^2P_2=\frac{R^4}8[3(\mathbf K\cdot\mathbf K')^2-K^2K'^2]$. Then

$$V(\mathbf K,\mathbf K')=B\,Q\,h_2,\qquad B=\frac{5\pi^{3/2}R^3A}{\Omega_a}\,S\,e^{-R^2(K^2+K'^2)/4}.$$

Write $\mathbf D=\nabla_{\mathbf K}+\nabla_{\mathbf K'}$, $\mathbf T=\mathbf K+\mathbf K'$ and $\mathbf N=K'^2\mathbf K+K^2\mathbf K'$. The product rule gives $\mathbf D(K^2+K'^2)=2\mathbf T$, $\mathbf D(\mathbf K\cdot\mathbf K')=\mathbf T$ and $\mathbf D(K^2K'^2)=2\mathbf N$. Thus $\mathbf DB=-\frac{R^2}2\mathbf TB$ and $\mathbf DQ=\frac{R^4}4[3(\mathbf K\cdot\mathbf K')\mathbf T-\mathbf N]$. The recurrence $d(z^{-l}i_l)/dz=z^{-l}i_{l+1}$ means $dh_2/d(z^2)=h_3/2$, and $\mathbf Dz^2=\frac{R^4}2\mathbf N$, so $\mathbf Dh_2=\frac{R^4}4\mathbf Nh_3$. Together,

$$\mathbf DV=B\left\{\left[-\tfrac{R^2}2Q\,\mathbf T+\tfrac{R^4}4\big(3(\mathbf K\cdot\mathbf K')\mathbf T-\mathbf N\big)\right]h_2+\tfrac{R^4}4\,Q\,\mathbf N\,h_3\right\}.\tag{4}$$

For $KR,K'R\ll1$, $h_2\to1/15$ and the middle term dominates. The matrix element of the correction is then of third order in the wave vectors and scales as $AR^7$.

The velocity enters transport in three ways. First, differentiate $E_n=\langle u_n|H(\mathbf k)|u_n\rangle$ for a nondegenerate band. The terms with $\partial u_n$ combine to $E_n\,\partial\langle u_n|u_n\rangle=0$, leaving

$$\frac{\partial E_n}{\partial\mathbf k}=\langle u_n|\mathbf v|u_n\rangle=\langle\mathbf p\rangle_n+\langle\mathbf DV\rangle_n .$$

Here and below $\mathbf v$ and $\mathbf p$ between periodic parts $u$ stand for their transformed forms, as in (3). The group velocity thus contains the commutator. An energy-dependent well changes this result. Differentiating $[H(\mathbf k,E)-E]u=0$ and projecting on $u$ gives $\partial E/\partial\mathbf k=\langle\partial_{\mathbf k}H\rangle/(1-\langle\partial_EH\rangle)$, so a further factor appears.

Secondly, take a component along a fixed direction, with $\partial$ the derivative along it. Projecting the derivative of $Hu_n=E_nu_n$ on another state $u_m$ gives $v_{mn}=(E_n-E_m)\langle u_m|\partial u_n\rangle$. The interband position element is $i\langle u_m|\partial u_n\rangle$, so its magnitude is $|v_{mn}|/|E_m-E_n|$. Putting $p_{mn}$ in place of $v_{mn}$ gives a wrong dipole.

Thirdly, differentiate the group velocity again. In $\partial u_n=\sum_{m\ne n}u_mv_{mn}/(E_n-E_m)$ a possible component along $u_n$ is imaginary and drops out, so

$$\partial^2E_n=1+\langle\partial^2V_{\rm NL}\rangle_n+2\sum_{m\neq n}\frac{|v_{mn}|^2}{E_n-E_m}.\tag{5}$$

The second term is a double commutator with position. The mean momentum has a different slope, because the matrix of $\mathbf p$ has unit derivative:

$$\partial\langle p\rangle_n=1+2\,{\rm Re}\sum_{m\neq n}\frac{p_{nm}v_{mn}}{E_n-E_m}.\tag{6}$$

A sum with $|p_{mn}|^2$ and no double commutator is a third quantity, and in general it equals neither.

For numbers, take a diamond crystal in the regime of grey tin, the tin end member of the GeSn alloys considered for channels. The values are round and rough, not a fitted set: $a=6.5$ Å; local form factors $-2.6$, $-0.1$ and $0.5$ eV for $|\mathbf G|^2=3,8,11$ in units of $(2\pi/a)^2$, each multiplied by $\cos(\mathbf G\cdot\boldsymbol\tau)$; and a $d$ well with $A=9$ eV and $R=1$ Å. The matrix is diagonalised with the 120 plane waves that satisfy $|\mathbf k_L+\mathbf G|^2\le24(2\pi/a)^2$. In ordinary units the 1 in (5) and (6) becomes $\hbar^2/m=7.62$ eV Å$^2$, and $\hbar v$ is in eV Å.

The state considered lies in the fifth band near $L$. At $L$ itself both parts of the mean velocity vanish: inversion maps $L$ onto an equivalent point, the nondegenerate state has definite parity, and both operators are odd. Transverse to the valley axis, second differences of the energy give a curvature of 122.7 eV Å$^2$, hence a mass of $7.62/122.7=0.0621\,m$. At 250 K, $k_BT=0.02154$ eV, and a parabola would reach this energy at

$$q=\sqrt{\frac{2\times0.02154}{122.7}}=0.01874\ \text{Å}^{-1}.$$

At this transverse displacement the eigenvector gives

$$\hbar v=2.171+0.031=2.202\ \text{eV Å},$$

where the first number is the momentum part and the second the commutator. The group velocity is $3.35\times10^7$ cm/s, against $3.30\times10^7$ cm/s from momentum alone. The omission is 1.4% of the group velocity. In a conductivity at fixed relaxation time and occupation this state enters through $v^2$, and its contribution would be 2.8% too small. The parabolic estimate $q\times122.7=2.299$ eV Å is 4.4% above the group velocity, so nonparabolicity matters more here than the commutator.

The curvatures at $L$ separate the three quantities. Transversely, (6) gives 120.9 eV Å$^2$ and the all-momentum sum 119.3 eV Å$^2$, which would imply a mass of $0.0639\,m$, 2.8% too heavy. Along the valley axis the curvature is 4.872 eV Å$^2$, a mass of $1.56\,m$. There the slope of the mean momentum is 4.880 eV Å$^2$, nearly right, while the all-momentum sum is 4.683 eV Å$^2$ and makes the mass 4.0% too heavy. The near agreement is a cancellation. Subtracting (6) from (5) leaves $-0.008$ eV Å$^2$, of which the double commutator supplies $-0.198$ and the interband terms therefore $+0.190$.

The sign of the omission is not fixed. At $\mathbf k=(0.4,0.2,0.1)\,2\pi/a$ the $x$ component in the same band is $3.634-0.078=3.555$ eV Å to rounding, so momentum alone is 2.2% too large. The dipole between bands four and five there is 0.633 Å from the velocity and 0.623 Å from momentum, and the squared dipole is then 3.3% too small. With the $d$ well removed and all else held fixed, slope and momentum both give 2.640 eV Å. At this point the well thus acts on the velocity mainly by changing the state, and much less through the commutator. On a coarse, shifted grid of 64 points in the zone, the root-mean-square commutator part of $\hbar v_x$ is 0.135 eV Å against 3.57 eV Å for $\hbar v_x$ itself, or 3.8%. So few points give only a rough value for this ratio. The thermal state near $L$ lies below this zone figure.

At the thermal wave vector near $L$, raising the cutoff to $40(2\pi/a)^2$ leaves the share of the commutator at 1.4%. The last digits of absolute values can move: the longitudinal curvature and the slope of the mean momentum at $L$ become 4.865 and 4.871 eV Å$^2$, so their difference of $-0.008$ becomes $-0.006$. At a cutoff of 60 these two values stay put. Changing $R$ to 0.9 or 1.1 Å, with the other parameters and the thermal wave vector fixed, makes the share of the commutator 1.2% or 1.4%. This is far from the $R^7$ law of small wave vectors: the exponential and the Bessel functions in (4) matter here, and the state itself changes with $R$. The share depends more on the form of the well. Square $d$ wells of 9 eV and radius 1.0 or 1.2 Å give 0.8% or 2.0%, one of 9.5 eV and 1.41 Å gives 3.6%, and a Gaussian of 4 eV and 1.25 Å gives 0.6%. It also depends on direction: with the original well, at the thermal energy along the valley axis it is about $+0.2$% (0.16% at the cutoff of 24, 0.20% at 40 and 60). It is small partly because the commutator part, which starts with a negative slope at $L$, has changed sign on the way. These figures hold for a $d$ well alone. Sets fitted to grey tin can also contain an $s$ well whose strength depends on the wave vectors. This is still an energy-independent kernel, and (2) applies to it. Take $a=6.49$ Å, form factors $-2.59$, $-0.11$ and $0.54$ eV, a square $d$ well of 9.5 eV and 1.41 Å, and a square $s$ well of radius 1.06 Å and strength $0.4\,(\hbar^2KK'/2m-8.7\ \text{eV})$. Without spin-orbit coupling the masses at $L$ are then about $0.080\,m$ and $1.6\,m$. At the thermal energy the share of the commutator is about 10% transversely, more than half of it from the $s$ well, and about 5% along the axis. The parabolic estimate is only about 3% high in this set, so there the commutator matters more than nonparabolicity. The figure of 1.4% therefore belongs to the model, not to tin: across these choices the transverse share runs from below 1% to about 10%, and it must be computed for the potential in use.

Grey tin has a spin-orbit splitting of roughly 0.8 eV, which the model leaves out. It can be sized with a Gaussian $p$ well of the same radius multiplied by $\mathbf L\cdot\mathbf S$, its strength set so that the threefold zone-centre level splits by 0.8 eV in first order. The transverse mass then falls by 8%, to $0.0572\,m$. At the same $q$, $\hbar v$ becomes 2.364 eV Å, of which momentum gives 2.324, the $d$ well 0.034 and the commutator of the spin-orbit term 0.006. Momentum divided by mass now misses 1.7%.

The position of the valley is less realistic. With spin-orbit coupling the model puts the $L$ edge 0.30 eV below the fourfold zone-centre level, whereas in grey tin it lies slightly above. The inverted $s$-like zone-centre level also lies too deep, 1.19 eV below the fourfold level and under the split-off level, whereas in grey tin it lies roughly 0.4 to 0.6 eV below, above the split-off level. Valley populations should therefore not be taken from these parameters. In a degenerately filled valley the current is carried at the Fermi level rather than at $k_BT$; at 0.3 eV above the $L$ edge the transverse share of the commutator, without spin-orbit coupling, is 1.1%. A GeSn channel also has alloy disorder, strain and confinement, and its scattering and phonon shifts are not computed here. A field of 0.1 MV/cm, or $10^{-3}$ eV/Å for one electron charge, mixes the fifth band at $L$ with the two below it. With a transverse dipole of 7.72 Å and a gap of 0.970 eV, the first-order amplitude is $10^{-3}\times7.72/0.970=0.008$. These two values are without spin-orbit coupling. The matrices of $H(\mathbf k)$ and $\mathbf v$ are then real in this model, so the position elements $i\langle u_m|\partial u_n\rangle$, and with them the amplitude, are imaginary. The mean velocity therefore has no term of first order in the field, and without spin-orbit coupling the single-band velocity is a good description near $L$. With the 0.8 eV splitting, each state of the Kramers pair acquires a first-order velocity perpendicular to a transverse field, $\hbar v\approx\pm0.08$ eV Å at $L$. This exceeds the commutator part of the thermal state and cancels only in the sum over the pair. This estimate fails where bands touch, as they do at the zone centre. It concerns interband mixing only. A field of this size shifts the wave vector by 0.15 Å$^{-1}$ in 0.1 ps, eight times the thermal $q$ and, for a transverse field, about 0.75 eV up the band (0.06 eV for a field along the valley axis), so carriers do not remain thermal or near $L$, and the numbers for the thermal state apply to much weaker fields.
